Preisach Density from Noisy Reversal Curves by Local Quadratic Fits

**Result**

Let P(Er,E) be the polarization on a first-order reversal curve: the film is saturated up, taken down to the field Er, and brought back up to E ≥ Er. For independent, static Preisach relays, the switching density is

μ(E,Er) = −½ ∂²P/∂Er∂E.

Fit a quadratic in both fields to a full square window of (2n+1)² points with spacing h. If c is its cross coefficient, the estimate is μ̂ = −c/2. It is a positive-weight average of μ, with two costs:

B² = h²(3n² + 3n − 1)/15,

σ_μ = σ/(2h²S₂), S₂ = n(n+1)(2n+1)/3.

Here B² is the variance added along each field axis, σ is the standard deviation of independent noise in each polarization datum, and σ_μ is the resulting noise of the density. For wide windows,

σ_μB³ → 3σh/(20√5).

At fixed σ and h, halving the broadening therefore multiplies the noise by eight in this limit. For narrow windows the factor per halving of B is smaller: 7.8 between n = 8 and 4, 7.4 between n = 4 and 2, and 6.2 between n = 2 and 1.

**From reversal curves to density**

A relay switches up at field a and down at field b, with b ≤ a. Its contribution to the polarization is +μ or −μ, and the integral of μ over all relays is Ps. The field acting on every relay is taken to be the applied field.

Descending from saturation to Er switches down the relays with b > Er. Rising to E restores those with a ≤ E. The relays still down have total weight

Q(Er,E) = ∫_E^∞ da ∫_Er^∞ db μ(a,b).

Changing a contribution from +μ to −μ lowers P by 2μ, so P = Ps − 2Q. Both variables are lower limits of integration, and each derivative brings a minus sign:

∂Q/∂Er = −∫_E^∞ μ(a,Er) da,

∂²Q/∂E∂Er = +μ(E,Er).

Hence ∂²P/∂E∂Er = −2μ, which is the stated inversion.

The measured charge may also contain f(E) + g(Er). Its mixed derivative is zero. This removes a linear dielectric charge, a constant offset on each curve, and the integrated leakage if the leakage current depends on the present field alone and the ramp rate is fixed. It does not remove a slope that varies from curve to curve.

**The local fit**

Around a chosen point let x = jh be the displacement in E and y = ih the displacement in Er, with i and j running from −n to n. The fit is

P ≈ c₀ + c₁x + c₂y + c₃x² + c₄y² + cxy.

On a full symmetric window the function xy is orthogonal to the other five. Its product with 1, x² or y² is odd in both variables, while its product with x or y is odd in one of them, so every such sum vanishes. The normal equation for c stands alone:

c = Σ xyP / Σ x²y².

The numerator is h²Σ ijP_ij. The denominator is h⁴(Σj²)² = h⁴S₂², because Σj² = 2n(n+1)(2n+1)/6 = S₂. Therefore

c = Σ ijP_ij/(h²S₂²).

The same expression shows that any f(E) + g(Er) cancels in the discrete fit too, since Σi = Σj = 0.

The window must lie inside the measured half-plane. Its least favourable corner has E lowered by nh and Er raised by nh, so the condition is

E − Er ≥ 2nh.

Relays with a loop width a − b smaller than 2nh cannot be mapped at their own position by a full window. This matters for narrow antiferroelectric-like subloops, even when their two switching fields have the same sign. A one-sided fit near E = Er would need its own weights and error laws.

**What the window does to the density**

Along one axis the fit applies the slope operator

Df = Σ jf(jh)/(hS₂).

Write f(jh) = f(−nh) + ∫ f′(u)du, with the integral running from −nh to jh. The constant drops out because Σj = 0. A given u is reached by those terms with jh > u, so

Df = ∫ K(u)f′(u)du.

For u between lh and (l+1)h, the sum of j from l+1 to n gives

K(u) = [n(n+1) − l(l+1)]/(2hS₂), −n ≤ l ≤ n−1.

This staircase is nonnegative and even. Setting f = u gives Df = 1, so its integral is one. The two-dimensional weights are the product of two slope operators, and hence

μ̂(E,Er) = ∫∫ K(u)K(v)μ(E+u,Er+v) du dv.

Noise-free data from a nonnegative density therefore cannot produce negative values of μ̂ under the stated assumptions. Noise can.

The width follows by choosing f = u³/3, for which f′ = u²:

∫u²K du = h²Σj⁴/(3S₂).

Since Σj⁴ = n(n+1)(2n+1)(3n²+3n−1)/15, we have Σj⁴/S₂ = (3n²+3n−1)/5, which gives B².

If the usable region contains the whole density, variances add: each axis gains B², and the covariance of a and b is unchanged. The coercive field (a−b)/2 and the bias field (a+b)/2 each gain B²/2. In the example below, second moments of noise-free recovered maps with n = 2, 4 and 6 reproduced B² to within 0.5%.

For a density that varies slowly across the window, expand μ about its centre. Odd terms vanish because K is even, and the second-order terms leave

μ̂ − μ ≈ (B²/2)(∂²μ/∂a² + ∂²μ/∂b²) = (B²/2)∇²μ.

Peaks are lowered and minima are filled. At a saddle the sign depends on ∇²μ: midway between the two populations of the example below ∇²μ vanishes, because their offset e equals their spread s, and the dip shrinks because the peaks fall, not because the midpoint rises. With the same s, the n = 4 midpoint rises by 0.7 D for e = 0.30 MV/cm and falls by 1.5 D for e = 0.20 MV/cm, in the density unit D defined there. The approximation fails once B is comparable with the width of a feature.

**What the window does to the noise**

For independent noise of variance σ²,

var(c) = σ²Σi²j²/(h⁴S₂⁴) = σ²/(h⁴S₂²).

Taking the square root and the factor ½ in μ̂ = −c/2 gives σ_μ.

Adjacent map points share data, so their errors are correlated. For a shift of one grid step along one axis, the correlation is

[Σ j(j+1)]/S₂, with j from −n to n−1.

The sum is (S₂ − n²) − n, so the correlation equals 1 − n(n+1)/S₂ = 1 − 3/(2n+1). At n = 4 it is 0.667; repeated noisy maps gave 0.670. For n ≥ 2 the correlation falls to zero at a shift of a little over a third of the window (between 3 and 4 steps at n = 4, where the window has 9 points) and then turns negative. A smooth bump several grid steps wide, narrower than the window, can thus be noise.

**The best window**

Define the half-width W = (n+½)h. Then n(n+1) = W²/h² − ¼ and 2n+1 = 2W/h, so

B² = W²/5 − 7h²/60,

S₂ = (2W/3h)(W²/h² − ¼).

For W much larger than h these give B ≈ W/√5 and σ_μ ≈ 3σh/(4W³). Their combination σ_μB³ is the window-independent limit stated at the start.

Let L² be the mean of (∇²μ)² over the region of interest. With the leading bias W²∇²μ/10, the mean square error is

M(W) = L²W⁴/100 + 9σ²h²/(16W⁶).

Setting dM/dW = 0 gives

4L²W³/100 = 54σ²h²/(16W⁷),

W¹⁰ = (675/8)σ²h²/L².

Multiplying the stationarity condition by W shows that 4 times the squared bias equals 6 times the noise variance. Noise then carries 2/5 of M. The best width grows as (σh)^(1/5), and the least root-mean-square (rms) error as (σh)^(2/5). Halving h at fixed σ requires four times as many data over the same area and lowers that error by a factor 2^(2/5) ≈ 1.32 at leading order; for the density and noise of the example below the factor, with the best integer n at each step, is 1.30 to 1.35 per halving between h = 0.1 and 0.0125 MV/cm, the value for the coarsest step depending on how the region is sampled.

These powers depend on the noise being independent. Suppose instead that integrating a noisy current makes the charge error a random walk along each curve, with independent increments of standard deviation q per field step. The slope operator weights each increment by K, so the variance of one curve's slope is q²ΣK². For a wide window K ≈ 3(1−u²/W²)/(4W), whose squared integral is 3/(5W), and ΣK² ≈ 3/(5Wh). The second slope operator, acting across independent curves, divides the variance by h²S₂ ≈ 2W³/(3h). Thus

var(c) ≈ 9q²/(10W⁴), σ_μ ≈ 0.47q/W².

Now M = L²W⁴/100 + 9q²/(40W⁴). The two terms are equal at the minimum, where W⁸ = 22.5q²/L². Wide windows suppress this noise less strongly, so the noise correlation should be measured before the independent-noise formula is used. This second case is a derivation in the wide-window limit; the numerical example uses independent noise.

**Algorithm**

1. Record the curves on a common square grid in Er and E, at a fixed ramp rate.
2. Estimate σ and the noise correlation from repeated curves.
3. For each n, compute −½Σ ijP_ij/(h²S₂²) wherever the full window is measured.
4. Choose n from the noise law and an estimate of L. For an unknown density, L must come from a pilot map or a model, and a pilot map can err either way: smoothing lowers L, while noise raises it. In the example below, where L = 214, a grid-step Laplacian of the n = 4 map gives 164 without noise but about 780 with noise, which would select n ≈ 3; noisy maps with n = 6 and n = 8 give about 240 and 120.
5. Report B and σ_μ with the map, and leave incomplete windows blank.

**A density with two populations**

The example uses two equal Gaussian populations of relays, centred at (a_k, b_k) = (Ec ± e, −Ec ± e), with the same sign in both fields:

μ = [Ps/(4πs²)] Σ exp{−[(a−a_k)² + (b−b_k)²]/(2s²)}.

The parameters are Ps = 20 µC/cm², Ec = 1.20 MV/cm, e = 0.25 MV/cm and s = 0.25 MV/cm. The centres lie 2.4 MV/cm from the line a = b in the variable a − b, whose spread is √2s = 0.35 MV/cm, so the Gaussian tail with b > a is negligible.

With Φ the normal distribution function, integrating the density gives the synthetic data:

P = Ps − Ps Σ Φ((a_k−E)/s)Φ((b_k−Er)/s).

The fields run from −3 to 3 MV/cm in steps of 0.05 MV/cm, and the noise is σ = 0.30 µC/cm². Errors are averaged over 100 noisy data sets and over a square extending 0.75 MV/cm either side of a = 1.20, b = −1.20 MV/cm. Densities below are in D = µC/cm² per (MV/cm)².

For n = 4, S₂ = 4·5·9/3 = 60, so

B = 0.05√(59/15) = 0.099 MV/cm,

σ_μ = 0.30/(2·0.05²·60) = 1.00 D.

The measured rms errors were:

- n = 1: noise 29.9, bias 0.09, total 29.9 D
- n = 3: noise 2.14, bias 0.59, total 2.22 D
- n = 4: noise 1.01, bias 0.95, total 1.39 D
- n = 5: noise 0.55, bias 1.36, total 1.47 D
- n = 8: noise 0.15, bias 2.72, total 2.73 D

At n = 1 the noise exceeds the true peak height, about 26 D. The best integer is n = 4, although n = 5 costs just 6% more total error. The rms Laplacian is L = 213.6 µC/cm² per (MV/cm)⁴, and the formula predicts

W = [84.375(0.30·0.05)²/213.6²]^(1/10) = 0.230 MV/cm,

or n = W/h − ½ = 4.1. The leading bias at n = 4 is B²L/2 = 1.05 D, against the measured 0.95 D; the expansion overstates the bias by about 11% of the measured value.

A second comparison used h = 0.0125 MV/cm, with the bias computed from noise-free data and the noise taken from the formula for σ_μ rather than from noisy data sets. Reducing σ from 1.20 µC/cm² by a factor 32 moved the best n from 19 to 9. The ratio of half-widths, 19.5/9.5 = 2.05, agrees with the predicted 32^(1/5) = 2 within the resolution set by integer n. The noise shares of M were 0.32 and 0.33, below the ideal 0.40. The share is sensitive to rounding n: at fixed leading-order laws, the ratio of noise variance to squared bias varies as W⁻¹⁰. For the lower noise the ideal half-width is 9.2 steps, whereas n = 9 has 9.5. This changes the ratio from 2/3 to about 0.48 and the share to about 0.33. For the higher noise the leading-order ideal is 18.4 steps, which is nearest to n = 18; higher-order bias moves the optimum to a near tie between n = 18 and n = 19, whose mean square errors differ by less than 0.1% while their noise shares are 0.43 and 0.32.

**Can the two peaks still be seen?**

The true density falls from 25.9 D at a population centre to 18.7 D at the midpoint. The noise-free fit with n = 4 gives 22.6 and 18.6 D. The dip has shrunk from 7.2 to 4.0 D, a loss of 44%, although B is well below s.

The dip is four times the noise of one map point, but it is a difference between two correlated points. They are five grid steps apart on both axes. For n = 4 the one-axis correlation at this shift is

[(−4)(1) + (−3)(2) + (−2)(3) + (−1)(4)]/60 = −1/3.

The two-axis correlation is its square, 1/9. The difference therefore has standard deviation σ_μ√[2(1−1/9)] = 1.33σ_μ, or 1.3 D, and the expected dip is three standard deviations. One noisy map gave 23.1 and 21.9 D at the two centres and 18.6 D between them, hence dips of 4.5 and 3.3 D.

For an estimate of the merging width, replace K by a Gaussian of the same variance. Each population then has variance v = s² + B² per axis. Along the line joining the centres, with both fields displaced by t, the profile is proportional to

exp[−(t−e)²/v] + exp[−(t+e)²/v].

Its second derivative at t = 0 is 2(4e²/v² − 2/v)exp(−e²/v). The midpoint remains a minimum while v < 2e², so merging is expected at

B² = 2e² − s² = 0.0625 (MV/cm)², B = 0.25 MV/cm.

On the sampled line the fit first showed no dip at n = 9, where B = 0.21 MV/cm. The Gaussian estimate is therefore optimistic here. The gap comes from the shape of the kernel. A window made nearly continuous in n also merges the peaks at B = 0.21 MV/cm, whereas the Gaussian profile above, evaluated at the same integer n on the same sampled line, still has dips of 0.28 D at n = 9 and 0.05 D at n = 10. The best n for mean square error keeps a dip between the two known centres: both dips are positive in 99.9% of noisy n = 4 maps. Counting peaks is less reliable. On the diagonal line within ±0.4 MV/cm of the midpoint, only about 30% of noisy maps show exactly two local maxima, and the rest show three or more. The mean-square criterion does not by itself guarantee resolution.

**Setting the model beside a real film**

The values of Ps, Ec and the thickness are round values in the rough regime of a 10 nm hafnium-zirconium oxide capacitor. The model does not represent a film before wake-up: with e = s its major loop has a single flat-topped switching-current peak at 1.2 MV/cm and a remanent polarization equal to Ps within 0.1%, with no pinching. The density and noise are assumed, not measured. The largest field corresponds to 3.0 V across 10 nm; repeated excursions to such a field can damage a real film, and breakdown is absent from the model.

The assumption with the largest computed effect on the examined square is that the relays feel the applied field. Consider a dead layer of thickness d in series with a film of thickness t, both with relative permittivity ε. Let F be the film field and F_d the dead-layer field. With no trapped interface charge, continuity of displacement gives ε₀εF_d = P + ε₀εF. Substitution into V = tF + dF_d, with E = V/(t+d), gives

F = E − kP, k = d/[ε₀ε(t+d)].

For d = 0.5 nm, t = 10 nm and ε = 30, kPs = 0.36 MV/cm. This is the amount by which the polarization lowers the film field, not the field F_d in the dead layer; the output line labelled "dead-layer field at Ps" prints kPs. The plate charge is ε₀εF_d = ε₀εE + Pt/(t+d), so the switching signal is also reduced by t/(t+d). With n = 4 and no noise, the feedback and this signal reduction together change the map by 5.4 D rms, about four times the best total error of the ideal film. The largest value in the examined square drops from 22.6 to 10.4 D.

Part of this loss follows from the slope. On one curve, let χ = ∂P/∂F. Differentiating F = E − kP gives

∂P/∂E = χ/(1+kχ).

The feedback stretches the switching over a wider applied-field range. The same stretching acts on the descending branch that sets the film reversal field F_r. At the new maximum, E = 0.75 and Er = −1.50 MV/cm, the factor 1/(1+kχ) is 0.82 and enters the mixed derivative twice, while dF_r/dEr is 0.60; together they take the film density of 21.9 D to 8.8 D. Since P also depends on Er, a further term appears, which with the signal reduction brings the unsmoothed value to 11.1 D. The distortion is thus more than a fixed shift of the axes. The uncompensated case has the full feedback k for this d and ε, and it is an idealization. Since F_d = F + P/(ε₀ε) and Ps/(ε₀ε) = 7.5 MV/cm, it puts about 7 MV/cm across the 0.5 nm layer at zero applied field and about 10 MV/cm at the field limit, where a real layer would pass charge or break down. A fixed trapped charge P_t gives F = E − k(P − P_t), which shifts both axes by kP_t and leaves the distortion in place: for P_t between −Ps and Ps the feedback alone still changes the map by 5.1 to 5.3 D rms. Only charge that follows P during the ramp reduces the effect, by lowering k: with k cut to one half, one quarter and one tenth, the feedback alone changes the map by 3.5, 2.0 and 0.9 D rms. If k is known, E and Er can in principle be converted to film fields before fitting, but the data then no longer lie on a square grid and the weights above must be replaced.

Switching also takes time. For a rate exp(−Ea/E)/τ, with τ = 10⁻¹⁰ s and a ramp of 12 000 MV/cm/s, placing the median switching field at 1.20 MV/cm requires Ea = 13.9 MV/cm. The spread of a single threshold is then 0.10 MV/cm, about equal to B at n = 4. A smaller window cannot remove this physical broadening. Broadening is not the only effect. Down-switching continues after the reversal, while the rising field is still negative, so the exposure near Er is doubled and the apparent median of |b| falls to 1.14 MV/cm while that of a stays at 1.20 MV/cm. Giving every relay these two threshold distributions changes the n = 4 map by about 1.7 D rms, more than the best total error, and the continued switching also adds a positive feature near E = Er at negative field that belongs to no relay. With the rate law shifted to each relay's own threshold, this feature reaches about 4 D in the n = 4 map near E = −0.95, Er = −1.35 MV/cm, outside the examined square, so it is not part of the 1.7 D. That point lies on the edge E − Er = 2nh of the mapped region, and the height depends strongly on how close the window comes to E = Er: it is below 1 D for E − Er ≥ 0.5 MV/cm at n = 4, but about 23 D in the n = 2 map, nearly as high as the true peaks. These sizes depend on how the rate law is assigned to each relay: with Ea proportional to the relay's threshold instead of a shifted field, the change on the examined square is 2.3 D rms, and the feature reaches 5.3 D at n = 4 (1.4 D for E − Er ≥ 0.5 MV/cm) and 26 D at n = 2.

Slow changes between curves matter less at the assumed sizes. A random slope of standard deviation σ_r on each curve gives c = Σir_i/(hS₂), and hence density noise σ_r/(2h√S₂). For σ_r = 0.10 µC/cm² per MV/cm this is 0.13 D at n = 4. A 5% growth of Ps, linear in Er across the set of curves, changes the map by 0.42 D rms when the curves are taken with Er descending from +3 to −3 MV/cm, and by 0.13 D rms in the opposite order. By contrast, the linear dielectric charge of 8.0 µC/cm² at the field limit cancels, as does the 0.03 µC/cm² leakage charge modelled without memory. A permittivity that depends on the polarization state does not cancel: ε = 30 + 3[1 − (P/Ps)²] changes the n = 4 map by 0.11 D rms if ε is the differential permittivity, with charge ε₀∫ε dE, and by 0.17 D rms if the charge is ε₀εE. For this film, correcting the field inside the ferroelectric would matter more than refining the choice between n = 4 and n = 5. The values of the main example are in the numerical output.

Calculated quantities

```
Ps = 20.0 uC/cm2; coercive field = 1.20 MV/cm
bias fields = +/-0.25 MV/cm; spread = 0.25 MV/cm
field limit = 3.0 MV/cm; step h = 0.050 MV/cm
data noise = 0.30 uC/cm2; reversal curves = 121
film = 10.0 nm; max voltage = 3.00 V
noisy data sets = 100; error region = +/-0.75 MV/cm
n | B (MV/cm) | noise, bias, total rms error (uC/cm2/(MV/cm)^2)
1 | 0.0289 | 29.907, 0.088, 29.908
2 | 0.0532 | 5.941, 0.294, 5.948
3 | 0.0764 | 2.142, 0.586, 2.223
4 | 0.0992 | 1.006, 0.948, 1.385
5 | 0.1218 | 0.551, 1.361, 1.470
6 | 0.1443 | 0.333, 1.805, 1.837
7 | 0.1668 | 0.215, 2.265, 2.275
8 | 0.1893 | 0.147, 2.724, 2.728
best n = 4; noise law there = 1.000 uC/cm2/(MV/cm)^2
predicted best half-width W = 0.2301 MV/cm
predicted best n = W/h - 1/2 = 4.10
rms laplacian of density = 213.6 uC/cm2/(MV/cm)^4
neighbour noise correlation at best n = 0.670
noise*B^3, n=6 measured = 1.000e-03 uC/cm2 MV/cm
noise*B^3, wide-window limit = 1.006e-03 uC/cm2 MV/cm
fine grid step = 0.0125 MV/cm; high noise = 1.20 uC/cm2
fine grid best n: high noise 19, noise/32 9
window ratio for 32x noise = 2.053
noise share of MSE: high 0.316, low 0.335
true peak, midpoint = 25.93, 18.74 uC/cm2/(MV/cm)^2
noise-free fit peak, midpoint = 22.60, 18.59 uC/cm2/(MV/cm)^2
one noisy fit at the two centres = 23.12, 21.90 uC/cm2/(MV/cm)^2
one noisy fit at midpoint = 18.62 uC/cm2/(MV/cm)^2
dip: true 7.20, fitted 4.01 uC/cm2/(MV/cm)^2
fitted dip / map noise = 3.99
merging B: Gaussian estimate = 0.250 MV/cm
first merged n = 9, B = 0.212 MV/cm
linear charge at limit = 7.97 uC/cm2 (cancels)
leakage: 1.0e-03 A/cm2 at limit, charge 0.0333 uC/cm2
slope drift 0.10 uC/cm2/(MV/cm): noise 0.130 uC/cm2/(MV/cm)^2
Ps growth 5 %: rms map change 0.416 uC/cm2/(MV/cm)^2
dead layer = 0.5 nm, relative permittivity 30
dead-layer field at Ps = 0.359 MV/cm
dead layer: rms map change = 5.38 uC/cm2/(MV/cm)^2
dead layer: map max, min = 10.44, 0.01 uC/cm2/(MV/cm)^2
ramp = 12000 MV/cm/s; attempt time = 1.0e-10 s
activation field = 13.90 MV/cm
kinetic threshold spread = 0.104 MV/cm
```
